# Subset Simulation of Missing Contacts: Unbiased Means and Starved Failure Routes: a program that tests the result

```python
"""Missing-contact probability by subset simulation.

Result under test: for nested sets fixed in advance, the product of survivor
fractions has mean P(failure) for ANY kernel that preserves the conditional
law; poor mixing makes typical runs too low and rare runs too high.
Model: photon counts in the resist skin and body are independent Poisson
numbers; the contact is missing if skin <= skin_limit or body <= body_limit.
A path is a list of (skin cut, body cut) pairs, ending at the two limits.
cv means standard deviation divided by mean.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gammaincc
from scipy.stats import binom, norm, poisson

rng = np.random.default_rng(20477)

# ---------- exposure model (lengths in nm) ----------
wavelength, dose, diameter = 13.5, 30.0, 16.0      # nm, mJ/cm2, nm
film, skin_depth, absorption = 40.0, 5.0, 0.005    # nm, nm, 1/nm
skin_fraction, body_fraction = 0.57, 0.80
photon_energy = const.h * const.c / (wavelength * 1e-9)
photons_per_nm2 = dose * 1e-3 / 1e14 / photon_energy
incident = photons_per_nm2 * np.pi * diameter**2 / 4
mean_skin = incident * (1 - np.exp(-absorption * skin_depth))
mean_body = incident * (np.exp(-absorption * skin_depth)
                        - np.exp(-absorption * film))
skin_limit = int(np.floor(skin_fraction * mean_skin))
body_limit = int(np.floor(body_fraction * mean_body))


def union_probability(skin_cut, body_cut, scale=1.0):
    a = poisson.cdf(skin_cut, scale * mean_skin)
    b = poisson.cdf(body_cut, scale * mean_body)
    return a + b - a * b


p_skin = poisson.cdf(skin_limit, mean_skin)
p_body = poisson.cdf(body_limit, mean_body)
p_exact = union_probability(skin_limit, body_limit)
skin_grid, body_grid = np.arange(300), np.arange(1100)
joint = np.outer(poisson.pmf(skin_grid, mean_skin),
                 poisson.pmf(body_grid, mean_body))
failed = (skin_grid[:, None] <= skin_limit) | (body_grid[None, :] <= body_limit)
assert abs(joint[failed].sum() / p_exact - 1) < 1e-8


# ---------- photon thinning move: reversibility and exact lumping ----------
def thinning_row(n, mean, keep, size):
    """Law of the new count when n photons are thinned and fresh ones added."""
    kept = binom.pmf(np.arange(n + 1), n, keep)
    fresh = poisson.pmf(np.arange(size), (1 - keep) * mean)
    return np.convolve(kept, fresh)[:size]


small = np.array([thinning_row(n, 6.0, 0.7, 40) for n in range(40)])
flow = poisson.pmf(np.arange(40), 6.0)[:, None] * small
assert np.max(np.abs(flow - flow.T)) < 1e-13
two_voxels = np.convolve(thinning_row(4, 2.5, 0.7, 60),
                         thinning_row(7, 5.0, 0.7, 60))[:60]
assert np.max(np.abs(two_voxels - thinning_row(11, 7.5, 0.7, 60))) < 1e-13

# ---------- seven-state model, all populations of three averaged ----------
# States: A3 A2 A1 (first route), O (no defect), B1 B2 B3 (second route).
weights = np.array([0.002, 0.03, 0.20, 0.70, 0.02, 0.02, 0.028])
depth = np.array([3, 2, 1, 0, 1, 2, 3])
toy_exact = weights[depth >= 3].sum()


def toy_kernel(level, hop):
    """Metropolis moves inside the set depth >= level; hop joins the routes."""
    kernel = np.zeros((7, 7))
    links = [(0, 1, 0.4), (1, 2, 0.4), (4, 5, 0.4), (5, 6, 0.4), (2, 4, hop)]
    for x, y, rate in links:
        if min(depth[x], depth[y]) >= level:
            kernel[x, y] = rate * min(1.0, weights[y] / weights[x])
            kernel[y, x] = rate * min(1.0, weights[x] / weights[y])
    return kernel + np.diag(1 - kernel.sum(axis=1))


def toy_moment(kernels, power=1, adaptive=False):
    """Exact mean of (product estimator)**power for three particles."""
    value = {}
    for level in (2, 1, 0):
        table = np.zeros((7, 7, 7))
        for state in itertools.product(range(7), repeat=3):
            target = level + 1
            if adaptive:
                for deeper in range(level + 1, 4):
                    if sum(depth[x] >= deeper for x in state) >= 2:
                        target = deeper
            alive = [x for x in state if depth[x] >= target]
            if not alive:
                continue
            future = 1.0
            if target < 3:
                law = kernels[target][alive].mean(axis=0)
                future = value[target] @ law @ law @ law
            table[state] = (len(alive) / 3) ** power * future
        value[level] = table
    return value[0] @ weights @ weights @ weights


disconnected = {j: toy_kernel(j, 0.0) for j in (1, 2)}
frozen = {j: np.eye(7) for j in (1, 2)}
perfect = {j: np.tile(np.where(depth >= j, weights, 0)
                      / weights[depth >= j].sum(), (7, 1)) for j in (1, 2)}
toy_fixed = toy_moment(disconnected)
for kernels in (disconnected, frozen, perfect):
    assert abs(toy_moment(kernels) / toy_exact - 1) < 1e-11
toy_adaptive_perfect = toy_moment(perfect, adaptive=True)
toy_adaptive_slow = toy_moment(disconnected, adaptive=True)
assert toy_adaptive_perfect / toy_exact - 1 > 0.01
assert abs(toy_moment(frozen, adaptive=True) / toy_exact - 1) < 1e-11


def ideal_cv(stage_probabilities, particles):
    p = np.asarray(stage_probabilities)
    return np.sqrt(np.prod(1 + (1 - p) / (particles * p)) - 1)


tails = np.array([weights[depth >= j].sum() for j in range(4)])
toy_cv = np.sqrt(toy_moment(perfect, power=2) / toy_exact**2 - 1)
assert abs(toy_cv / ideal_cv(tails[1:] / tails[:-1], 3) - 1) < 1e-10

# ---------- bias of a single chain begun at a chosen seed ----------
inside = np.flatnonzero(depth >= 1)
chain = toy_kernel(1, 1e-4)[np.ix_(inside, inside)]
law = weights[inside] / weights[inside].sum()
indicator = (depth[inside] >= 2).astype(float)
seed = 2                                           # state A1
root = np.sqrt(law)
symmetric = root[:, None] * chain / root[None, :]
assert np.max(np.abs(symmetric - symmetric.T)) < 1e-12
eigenvalue, vector = np.linalg.eigh((symmetric + symmetric.T) / 2)
amplitude = vector[seed] / root[seed] * (vector.T @ (root * indicator))
slow, coefficient = eigenvalue[:-1], amplitude[:-1]
relaxation = 1 / (1 - slow[-1])
target_mean = law @ indicator
seed_bias = {}
for length in (1000, 100000):
    propagated, total = indicator.copy(), 0.0
    for _ in range(length):
        total += propagated[seed]
        propagated = chain @ propagated
    seed_bias[length] = total / length - target_mean
    spectral = np.sum(coefficient * (1 - slow**length) / (length * (1 - slow)))
    assert abs(seed_bias[length] - spectral) < 1e-8
own_route = weights[:2].sum() / weights[:3].sum()
plateau = own_route - target_mean
assert abs(seed_bias[1000] / plateau - 1) < 0.05
assert abs(seed_bias[100000]) < 0.5 * abs(plateau)

# ---------- subset simulation of the contact ----------
particles, sweeps, keep = 300, 5, 0.95
ratio_levels = [1.20, 1.15, 1.11, 1.08, 1.05, 1.025, 1.0]
progress_levels = [0.30, 0.50, 0.63, 0.74, 0.84, 0.92, 1.0]
ratio_path = [(int(np.floor(g * skin_limit + 1e-9)),
               int(np.floor(g * body_limit + 1e-9))) for g in ratio_levels]
progress_path = [
    (int(np.floor(mean_skin - s * (mean_skin - skin_limit) + 1e-9)),
     int(np.floor(mean_body - s * (mean_body - body_limit) + 1e-9)))
    for s in progress_levels]
assert ratio_path[-1] == progress_path[-1] == (skin_limit, body_limit)
skin_cdf = poisson.cdf(skin_grid, mean_skin)
body_cdf = poisson.cdf(body_grid, mean_body)


def exact_conditional(skin_cut, body_cut, shape):
    """Independent draws from the model conditioned on either count low."""
    a, b = skin_cdf[skin_cut], body_cdf[body_cut]
    low_skin = rng.random(shape) < a / (a + b - a * b)
    u, v = rng.random(shape), rng.random(shape)
    skin = np.searchsorted(skin_cdf, np.where(low_skin, u * a, a + u * (1 - a)))
    body = np.searchsorted(body_cdf, np.where(low_skin, v, v * b))
    return skin, body


def subset_runs(path, runs, exact_draws=False):
    """Return the estimate of every run and its skin-route contribution."""
    shape = (runs, particles)
    skin = rng.poisson(mean_skin, shape)
    body = rng.poisson(mean_body, shape)
    product = np.ones(runs)
    for skin_cut, body_cut in path[:-1]:
        alive = (skin <= skin_cut) | (body <= body_cut)
        count = alive.sum(axis=1)
        product *= count / particles
        if exact_draws:
            skin, body = exact_conditional(skin_cut, body_cut, shape)
            continue
        order = np.argsort(~alive, axis=1, kind="stable")
        choice = (rng.random(shape) * count[:, None]).astype(int)
        parent = np.take_along_axis(order, choice, axis=1)
        skin = np.take_along_axis(skin, parent, axis=1)
        body = np.take_along_axis(body, parent, axis=1)
        for _ in range(sweeps):
            trial = (rng.binomial(skin, keep)
                     + rng.poisson((1 - keep) * mean_skin, shape))
            skin = np.where((trial <= skin_cut) | (body <= body_cut), trial, skin)
            trial = (rng.binomial(body, keep)
                     + rng.poisson((1 - keep) * mean_body, shape))
            body = np.where((skin <= skin_cut) | (trial <= body_cut), trial, body)
    low_skin = skin <= path[-1][0]
    alive = low_skin | (body <= path[-1][1])
    return product * alive.mean(axis=1), product * low_skin.mean(axis=1)


def summary(sample):
    mean = sample.mean()
    spread = sample.std(ddof=1)
    return mean, spread / np.sqrt(sample.size), np.median(sample), spread / mean


def path_cv(path):
    tail = np.array([1.0] + [union_probability(*cut) for cut in path])
    return ideal_cv(tail[1:] / tail[:-1], particles)


ratio_runs, progress_runs = 600, 200
ratio, ratio_skin = subset_runs(ratio_path, ratio_runs)
ideal, _ = subset_runs(ratio_path, ratio_runs, exact_draws=True)
progress, progress_skin = subset_runs(progress_path, progress_runs)
ratio_stat, ideal_stat, progress_stat = map(summary, (ratio, ideal, progress))
for stat in (ratio_stat, ideal_stat, progress_stat):
    assert abs(stat[0] - p_exact) < 5 * stat[1]     # five standard errors
skin_part, body_part = summary(ratio_skin), summary(ratio - ratio_skin)
assert abs(skin_part[0] - p_skin) < 5 * skin_part[1]
assert abs(body_part[0] - p_body * (1 - p_skin)) < 5 * body_part[1]
assert ratio_stat[2] < 0.3 * p_exact                # typical run is far too low
assert 0.3 < ratio_stat[2] / p_body < 3.0           # it sees the body route only
assert 0.6 < ideal_stat[2] / p_exact < 1.4          # exact draws cure it
assert 0.5 < progress_stat[2] / p_exact < 1.5       # so does the other path
assert ratio_stat[3] > 2 * progress_stat[3]
assert abs(ideal_stat[3] / path_cv(ratio_path) - 1) < 0.25  # sampling noise
found = ratio_skin > 0
found_fraction = found.mean()
missed_stat = summary(ratio[~found])
assert missed_stat[0] < 0.3 * p_exact
updates = particles * (1 + 2 * sweeps * (len(progress_path) - 1))
plain_samples = (1 - p_exact) / (p_exact * progress_stat[3] ** 2)

# ---------- effects left out of the model ----------
acids = 3                                           # mean acids per photon


def acid_noise_tail(limit, mean):
    n = np.arange(1, 1100)
    return np.sum(poisson.pmf(n, mean) * poisson.cdf(acids * limit, acids * n))


acid_skin = acid_noise_tail(skin_limit, mean_skin)
acid_body = acid_noise_tail(body_limit, mean_body)
p_acid = acid_skin + acid_body - acid_skin * acid_body
p_low_dose = union_probability(skin_limit, body_limit, scale=0.98)
blur = 2.0                                          # nm, vertical acid spread
# Each photon's acid is treated as a smooth, deterministic cloud. With one
# randomly displaced acid per photon the skin count would stay Poisson, and
# the skin probability would hardly change.


def absorbed_density(z):
    return incident * absorption * np.exp(-absorption * z)


def stays_in_skin(z):
    return norm.cdf((skin_depth - z) / blur) - norm.cdf((-skin_depth - z) / blur)


assert abs(quad(absorbed_density, 0, skin_depth)[0] / mean_skin - 1) < 1e-10
signal = quad(lambda z: absorbed_density(z) * stays_in_skin(z), 0, film,
              points=[skin_depth])[0]
variance = quad(lambda z: absorbed_density(z) * stays_in_skin(z) ** 2, 0, film,
                points=[skin_depth])[0]
unit = variance / signal                            # matched signal per event
p_skin_blur = gammaincc((skin_limit + 0.5) / unit + 0.5, signal / unit)

# ---------- printed record ----------
print(f"wavelength {wavelength} nm; photon energy {photon_energy/const.e:.2f} eV")
print(f"dose {dose} mJ/cm2; hole diameter {diameter} nm")
print(f"film {film} nm; skin {skin_depth} nm; absorption {absorption*1e3:.1f} /um")
print(f"photons per area {photons_per_nm2:.3f} /nm2; incident {incident:.1f}")
print(f"mean absorbed: skin {mean_skin:.2f}, body {mean_body:.2f} photons")
print(f"threshold fractions: skin {skin_fraction}, body {body_fraction}")
print(f"failure limits: skin {skin_limit}, body {body_limit} photons")
print(f"exact skin-route probability {p_skin:.4e}")
print(f"exact body-route probability {p_body:.4e}")
print(f"exact missing-contact probability {p_exact:.4e}")
print(f"  = {p_exact*1e6:.3f} per million contacts")
print(f"particles {particles}; sweeps {sweeps}; photon keep probability {keep}")
print("ratio path: level, skin cut, body cut, P(set), skin share")
for g, cut in zip(ratio_levels, ratio_path):
    tail = union_probability(*cut)
    print(f"  {g:.3f} {cut[0]} {cut[1]} {tail:.3e} {skin_cdf[cut[0]]/tail:.4f}")
print("progress path: level, skin cut, body cut, P(set), skin share")
for s, cut in zip(progress_levels, progress_path):
    tail = union_probability(*cut)
    print(f"  {s:.3f} {cut[0]} {cut[1]} {tail:.3e} {skin_cdf[cut[0]]/tail:.4f}")
print("estimates / exact: runs, mean, std error, median, cv")
for name, stat, runs in (("ratio path, thinning", ratio_stat, ratio_runs),
                         ("ratio path, exact draws", ideal_stat, ratio_runs),
                         ("progress path, thinning", progress_stat,
                          progress_runs)):
    print(f"  {name}: {runs} {stat[0]/p_exact:.3f} {stat[1]/p_exact:.3f}"
          f" {stat[2]/p_exact:.3f} {stat[3]:.3f}")
print(f"ideal cv: ratio {path_cv(ratio_path):.3f},"
      f" progress {path_cv(progress_path):.3f}")
print(f"ratio path, skin part / exact {skin_part[0]/p_skin:.3f}"
      f" +- {skin_part[1]/p_skin:.3f}")
print(f"ratio path, body part / exact {body_part[0]/p_body:.3f}"
      f" +- {body_part[1]/p_body:.3f}")
print(f"runs finding skin route: ratio {found_fraction:.3f},"
      f" progress {(progress_skin > 0).mean():.3f}")
print(f"runs missing it: mean/exact {missed_stat[0]/p_exact:.4f},"
      f" cv {missed_stat[3]:.3f}")
print(f"chance that 5 ratio runs all miss it {(1-found_fraction)**5:.3f}")
print(f"largest ratio-path estimate / exact {ratio.max()/p_exact:.1f}")
print(f"proposals and draws per run {updates}; plain draws for progress cv"
      f" {plain_samples:.2e}")
print(f"7-state model: exact {toy_exact:.6f},"
      f" disconnected kernel mean {toy_fixed:.6f}")
print(f"adaptive mean: perfect {toy_adaptive_perfect:.6f},"
      f" disconnected {toy_adaptive_slow:.6f}")
print(f"7-state ideal cv, 3 particles {toy_cv:.4f}")
print(f"seeded chain: target {target_mean:.4f}, own route {own_route:.4f},"
      f" relaxation {relaxation:.0f} steps")
print(f"seed bias: 1000 steps {seed_bias[1000]:.4f},"
      f" 100000 steps {seed_bias[100000]:.4f}; plateau {plateau:.4f}")
print(f"with acid noise ({acids} acids/photon) p = {p_acid:.3e},"
      f" factor {p_acid/p_exact:.2f}")
print(f"with 2% less dose p = {p_low_dose:.3e},"
      f" factor {p_low_dose/p_exact:.2f}")
print(f"with {blur} nm blur: skin signal {signal:.2f},"
      f" effective count {signal/unit:.1f}")
print(f"  estimated skin p = {p_skin_blur:.2e},"
      f" factor {p_skin_blur/p_skin:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
wavelength 13.5 nm; photon energy 91.84 eV
dose 30.0 mJ/cm2; hole diameter 16.0 nm
film 40.0 nm; skin 5.0 nm; absorption 5.0 /um
photons per area 20.388 /nm2; incident 4099.3
mean absorbed: skin 101.21, body 641.86 photons
threshold fractions: skin 0.57, body 0.8
failure limits: skin 57, body 513 photons
exact skin-route probability 1.2106e-06
exact body-route probability 7.8343e-08
exact missing-contact probability 1.2889e-06
  = 1.289 per million contacts
particles 300; sweeps 5; photon keep probability 0.95
ratio path: level, skin cut, body cut, P(set), skin share
  1.200 68 615 1.491e-01 0.0020
  1.150 65 589 1.842e-02 0.0043
  1.110 63 569 1.861e-03 0.0163
  1.080 61 554 2.231e-04 0.0496
  1.050 59 538 1.769e-05 0.2138
  1.025 58 525 3.245e-06 0.6651
  1.000 57 513 1.289e-06 0.9392
progress path: level, skin cut, body cut, P(set), skin share
  0.300 87 603 1.425e-01 0.5895
  0.500 79 577 1.791e-02 0.7263
  0.630 73 560 2.514e-03 0.7914
  0.740 68 546 3.505e-04 0.8362
  0.840 64 533 5.470e-05 0.9011
  0.920 60 523 7.239e-06 0.9013
  1.000 57 513 1.289e-06 0.9392
estimates / exact: runs, mean, std error, median, cv
  ratio path, thinning: 600 1.081 0.206 0.056 4.674
  ratio path, exact draws: 600 1.025 0.017 0.934 0.407
  progress path, thinning: 200 0.999 0.038 0.902 0.541
ideal cv: ratio 0.407, progress 0.385
ratio path, skin part / exact 1.083 +- 0.219
ratio path, body part / exact 1.043 +- 0.030
runs finding skin route: ratio 0.078, progress 1.000
runs missing it: mean/exact 0.0620, cv 0.646
chance that 5 ratio runs all miss it 0.665
largest ratio-path estimate / exact 60.0
proposals and draws per run 18300; plain draws for progress cv 2.66e+06
7-state model: exact 0.030000, disconnected kernel mean 0.030000
adaptive mean: perfect 0.037551, disconnected 0.034929
7-state ideal cv, 3 particles 2.0737
seeded chain: target 0.2667, own route 0.1379, relaxation 26298 steps
seed bias: 1000 steps -0.1267, 100000 steps -0.0331; plateau -0.1287
with acid noise (3 acids/photon) p = 1.699e-05, factor 13.19
with 2% less dose p = 3.974e-06, factor 3.08
with 2.0 nm blur: skin signal 101.01, effective count 130.1
  estimated skin p = 4.82e-08, factor 0.0398
ALL CHECKS PASSED
```
